# Debugging a numerical check: Two-Peaked Ion Energies Behind a High-Frequency Plasma Sheath

```python
"""Ion energy distribution behind a collisionless radio-frequency sheath.

Result under test: at high frequency the two peaks are separated by
    separation = 2 * e * v_s * E1(s) / omega
               = 2 * kappa * e * V_rf * v_s / (omega * s),
where s is the sheath width, omega the angular drive frequency, V_dc and V_rf
the mean and oscillating sheath voltages, E1(s) the oscillating wall field,
v_s the mean impact speed and kappa = s * E1(s) / V_rf.
Fields proportional to x**p have kappa = p + 1; Child's law has p = 1/3.
Reference energies come from direct integration of Newton's equation.
Quantities are SI unless marked otherwise; ion energies and T_e are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import j1

e = const.e
eps0 = const.epsilon_0
mass_u = 39.95                     # argon, atomic mass units
M = mass_u * const.atomic_mass
V_dc, V_rf = 200.0, 150.0
width = 3.0e-3
frequency = 13.56e6
omega = 2 * np.pi * frequency
T_e = 3.0                          # electron temperature in eV
bohm = np.sqrt(e * T_e / M)
cold_speed = np.sqrt(2 * e * V_dc / M)
mean_energy = V_dc + T_e / 2
impact_speed = np.sqrt(2 * e * mean_energy / M)
CHILD = 1 / 3


def power_field(p, s, w, dc=V_dc, rf=V_rf):
    """Field (V/m) with spatial profile x**p and the given voltages."""
    def field(x, t):
        return (p + 1) / s * (x / s)**p * (dc + rf * np.cos(w * t))
    return field


def fly(field, s, w, entry_speed=bohm, count=360):
    """Integrate ions through the sheath for equally spaced entry phases.
    Returns impact energies (eV), arrival phases and entry phases."""
    entry_phase = 2 * np.pi * (np.arange(count) + 0.5) / count
    t = entry_phase / w
    x = np.zeros(count)
    v = np.full(count, entry_speed)
    dt = min(2 * np.pi / w, s / cold_speed) / 60

    def step(x, v, t, h):
        a1 = e / M * field(x, t)
        v2 = v + h * a1 / 2
        a2 = e / M * field(x + h * v / 2, t + h / 2)
        v3 = v + h * a2 / 2
        a3 = e / M * field(x + h * v2 / 2, t + h / 2)
        v4 = v + h * a3
        a4 = e / M * field(x + h * v3, t + h)
        return (x + h * (v + 2 * v2 + 2 * v3 + v4) / 6,
                v + h * (a1 + 2 * a2 + 2 * a3 + a4) / 6)

    done = np.zeros(count, dtype=bool)
    speed, arrival = np.zeros(count), np.zeros(count)
    for _ in range(100000):
        x_new, v_new = step(x, v, t, dt)
        new = (x_new >= s) & ~done
        if new.any():
            h = (s - x[new]) / v[new]
            for _ in range(5):     # Newton search for the wall crossing
                xa, va = step(x[new], v[new], t[new], h)
                h = h + (s - xa) / va
            xa, va = step(x[new], v[new], t[new], h)
            speed[new], arrival[new] = va, t[new] + h
            done |= new
            if done.all():
                break
        x, v, t = x_new, v_new, t + dt
    assert done.all()
    return M * speed**2 / (2 * e), w * arrival, entry_phase


def formula(p, s, w):
    return 2 * (p + 1) * V_rf * impact_speed / (w * s)


def bunching(phase):
    return abs(np.mean(np.exp(1j * phase)))


# Child's law: the static profile must carry a constant ion current.
child_current = 4 / 9 * eps0 * np.sqrt(2 * e / M) * V_dc**1.5 / width**2
static = power_field(CHILD, width, omega, rf=0.0)
for fraction in (0.3, 0.8):
    x0, dx = fraction * width, 1e-4 * width
    potential = quad(lambda x: static(x, 0.0), 0, x0)[0]
    slope = (static(x0 + dx, 0.0) - static(x0 - dx, 0.0)) / (2 * dx)
    current = eps0 * slope * np.sqrt(2 * e * potential / M)
    assert abs(current / child_current - 1) < 1e-5
# Substitution x = s*y**3 removes the integrable singularity at the entrance.
transit = quad(lambda y: 3 * width * y**2 / np.sqrt(
    2 * e * V_dc * y**4 / M), 0, 1)[0]
assert abs(transit / (3 * width / cold_speed) - 1) < 1e-8

# Phase-resolved energy law for three field profiles, at two frequencies.
high = {}
for p in (0.0, CHILD, 1.0):
    errors = []
    for factor in (4, 16):
        w = factor * omega
        K, theta, phi = fly(power_field(p, width, w), width, w)
        wall_field = (p + 1) * V_rf / width
        entry_field = wall_field if p == 0 else 0.0
        predicted = mean_energy + (impact_speed * wall_field * np.sin(theta)
                                   - bohm * entry_field * np.sin(phi)) / w
        errors.append(np.max(abs(K - predicted)) / formula(p, width, w))
        high[p, factor] = (K, theta)
    assert errors[1] < 0.02 and errors[1] < 0.5 * errors[0]
    if p == CHILD:
        child_errors = errors

# Inverse law, exact similarity in omega*s, and low-frequency saturation.
sep4, sep16 = np.ptp(high[CHILD, 4][0]), np.ptp(high[CHILD, 16][0])
exponent = np.log(sep16 / sep4) / np.log(4)
assert abs(exponent + 1) < 0.03
K_a = fly(power_field(CHILD, width, 2 * omega), width, 2 * omega)[0]
K_b = fly(power_field(CHILD, 2 * width, omega), 2 * width, omega)[0]
assert np.allclose(K_a, K_b, rtol=1e-6)
w_low = 0.01 * omega
sep_low = np.ptp(fly(power_field(CHILD, width, w_low), width, w_low)[0])
assert abs(sep_low / (2 * V_rf) - 1) < 0.02

# Arcsine law when arrival phases are nearly uniform (field linear in x).
K = np.sort(high[1.0, 16][0])
u = np.clip((2 * K - K[0] - K[-1]) / (K[-1] - K[0]), -1, 1)
rank = (np.arange(K.size) + 0.5) / K.size
arcsine_error = np.max(abs(0.5 + np.arcsin(u) / np.pi - rank))
assert arcsine_error < 0.02

# Bunching persists at high frequency only with a field at the entrance.
b_uniform, b_child, b_linear = [bunching(high[p, 16][1])
                                for p in (0.0, CHILD, 1.0)]
b_theory = j1(V_rf / V_dc * (1 - bohm / impact_speed))
assert abs(b_uniform - b_theory) < 0.01
assert b_uniform > b_child > b_linear and b_linear < 0.1 * b_uniform

# Bunching moves weight between the peaks but leaves their separation.
slow = 0.1 * bohm
flight = (np.sqrt(slow**2 + cold_speed**2) - slow) / (
    e * V_dc / (M * width))
upper_weights, scaled = [], []
for j in range(8):
    w = 8 * omega + 2 * np.pi * j / 8 / flight
    K = fly(power_field(0.0, width, w), width, w, entry_speed=slow)[0]
    upper_weights.append(np.mean(K > (K.max() + K.min()) / 2))
    scaled.append(np.ptp(K) * w)
separation_variation = np.ptp(scaled) / np.mean(scaled)
assert min(upper_weights) < 0.4 and max(upper_weights) > 0.6
assert separation_variation < 0.04

# Fixed ion current: doubling both voltages also widens the sheath.
w = 4 * omega
wide = width * 2**0.75
K = fly(power_field(CHILD, wide, w, 2 * V_dc, 2 * V_rf), wide, w)[0]
voltage_ratio = np.ptp(K) / sep4
assert abs(voltage_ratio / 2**0.75 - 1) < 0.03


# Uniform ion density with a sharp electron edge sweeping the whole sheath.
def moving_edge(w):
    gradient = 16 * V_dc / (3 * width**2)

    def field(x, t):
        edge = width / 2 * (1 - np.cos(w * t))
        return gradient * np.maximum(x - edge, 0)
    return field


cycle = 2 * np.pi * (np.arange(64) + 0.5) / 64
grid = (np.arange(4000) + 0.5) * width / 4000
edge_field = moving_edge(1.0)
voltage = np.array([np.mean(edge_field(grid, c)) * width for c in cycle])
edge_rf = 2 * np.mean(voltage * np.cos(cycle))
assert abs(np.mean(voltage) / V_dc - 1) < 1e-4
wall_wave = edge_field(width, cycle)
edge_kappa = 2 * np.mean(wall_wave * np.cos(cycle)) * width / edge_rf
assert abs(edge_kappa - 2) < 1e-3
w = 16 * omega
edge_high = np.ptp(fly(moving_edge(w), width, w)[0])
assert abs(edge_high / (16 / 3 * V_dc * impact_speed / (w * width)) - 1) < 0.03
edge_sep = np.ptp(fly(moving_edge(omega), width, omega)[0])
edge_formula = 16 / 3 * V_dc * impact_speed / (omega * width)

# Worked example, with a histogram test that the peaks lie at the band edges.
K, theta, phi = fly(power_field(CHILD, width, omega), width, omega, count=2000)
bins = np.histogram(K, bins=20)[0]
assert bins[0] > 1.3 * bins[1] and bins[-1] > 1.3 * bins[-2]
separation = np.ptp(K)
simple = formula(CHILD, width, omega)
from_rest = 8 * V_rf * cold_speed / (3 * omega * width)
density = child_current / (e * bohm)
debye = np.sqrt(eps0 * T_e / (density * e))
ion_plasma = np.sqrt(density * e**2 / (eps0 * M))
pressure_mtorr, gas_T, cross_section = 5.0, 300.0, 5e-19
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_T)
free_path = 1 / (gas_density * cross_section)

print(f"Ion mass: {mass_u:.2f} u")
print(f"Mean / rf sheath voltage: {V_dc:.0f} / {V_rf:.0f} V")
print(f"Sheath width: {width*1e3:.2f} mm")
print(f"Drive frequency: {frequency/1e6:.2f} MHz")
print(f"Angular frequency: {omega:.4e} rad/s")
print(f"Electron temperature: {T_e:.1f} eV")
print(f"Entry (Bohm) speed: {bohm:.1f} m/s")
print(f"Entry energy: {T_e/2:.2f} eV")
print(f"Mean impact speed v_s: {impact_speed:.1f} m/s")
print(f"Mean band energy from voltages: {mean_energy:.2f} eV")
print(f"Transit time from rest: {transit*1e9:.1f} ns")
print(f"omega * transit time: {omega*transit:.2f} (no unit)")
print(f"Oscillating wall field: {4*V_rf/(3*width)/1e3:.2f} kV/m")
print(f"Separation, formula with entry speed: {simple:.2f} eV")
print(f"Separation, formula from rest: {from_rest:.2f} eV")
print(f"Separation, trajectories: {separation:.2f} eV")
print(f"Formula error in example: {100*(simple/separation-1):.2f} %")
print(f"Lower / upper band edge: {K.min():.2f} / {K.max():.2f} eV")
print(f"Mean ion energy, trajectories: {K.mean():.2f} eV")
print(f"Ions above band middle: {np.mean(K>(K.max()+K.min())/2):.3f}")
print(f"Arrival bunching in example: {bunching(theta):.3f}")
print("Frequency (MHz): trajectory separation / formula (eV)")
for f_mhz in (2.0, 13.56, 27.12, 60.0):
    w = 2 * np.pi * f_mhz * 1e6
    sep = np.ptp(fly(power_field(CHILD, width, w), width, w)[0])
    print(f"  {f_mhz:.2f}: {sep:.2f} / {formula(CHILD, width, w):.2f}")
print(f"Separation at {0.01*frequency/1e6:.4f} MHz: {sep_low:.2f} eV")
print(f"Low-frequency limit 2*V_rf: {2*V_rf:.1f} eV")
print(f"Fitted frequency exponent, 4x to 16x drive: {exponent:.4f}")
print(f"Child phase-law error / separation at 4x: {child_errors[0]:.4f}")
print(f"Child phase-law error / separation at 16x: {child_errors[1]:.4f}")
print(f"Arcsine cumulative error, linear field, 16x: {arcsine_error:.4f}")
print(f"Bunching at 16x, uniform field: {b_uniform:.4f}")
print(f"Bessel prediction, uniform field: {b_theory:.4f}")
print(f"Bunching at 16x, Child / linear: {b_child:.4f} / {b_linear:.4f}")
print(f"Upper weight range, uniform field, slow entry: "
      f"{min(upper_weights):.3f} to {max(upper_weights):.3f}")
print(f"Scaled separation range in that sweep: "
      f"{100*separation_variation:.2f} %")
print(f"Doubled voltages, fixed current, separation ratio: "
      f"{voltage_ratio:.4f}")
print(f"Predicted ratio 2**(3/4): {2**0.75:.4f}")
print(f"Moving-edge sheath, separation: {edge_sep:.2f} eV")
print(f"Moving-edge high-frequency formula: {edge_formula:.2f} eV")
print(f"Moving-edge fundamental voltage: {edge_rf:.2f} V")
print(f"Moving-edge kappa: {edge_kappa:.3f}")
print(f"Child ion current density: {child_current*0.1:.4f} mA/cm2")
print(f"Implied sheath-edge density: {density*1e-6:.3e} cm^-3")
print(f"Debye length at sheath edge: {debye*1e3:.3f} mm")
print(f"omega / ion plasma frequency: {omega/ion_plasma:.2f}")
print(f"Gas pressure, temperature: {pressure_mtorr:.1f} mTorr, {gas_T:.0f} K")
print(f"Rough collision cross-section: {cross_section*1e4:.1e} cm2")
print(f"Ion mean free path: {free_path*1e3:.2f} mm")
print(f"Ions crossing without collision: {np.exp(-width/free_path):.3f}")
print("finished without a failed check")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 116, in <module>
    assert errors[1] < 0.02 and errors[1] < 0.5 * errors[0]
                                ^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The convergence test assumed that the error relative to the separation falls nearly as 1/ω for every profile, but the Child field's x^(1/3) onset leaves an energy term whose relative size falls only as ω^(−1/3). A hand estimate shows this term partly cancelling the ordinary ω^(−2) remainder at 4 times the drive frequency and adding to it at 16 times, which gives an error ratio of about 0.6 against the limit of 0.5. The Child prediction in this test now includes the derived onset term, with both tolerances unchanged, and a new test with fast entry, where the term is large, checks it separately. Without the cancellation the Child error at 4 times the drive is expected to be larger than before, so the errors with and without the term are both printed.

Repair:

```diff
@@ -14,5 +14,5 @@
 from scipy import constants as const
 from scipy.integrate import quad
-from scipy.special import j1
+from scipy.special import gamma, j1
 
 e = const.e
@@ -83,4 +83,19 @@
 
 
+def phase_law(p, w, theta, phi, v0=bohm):
+    """Leading impact energy and the added onset energy, both in eV."""
+    center = V_dc + M * v0**2 / (2 * e)
+    v_wall = np.sqrt(2 * e * center / M)
+    wall_field = (p + 1) * V_rf / width
+    entry_field = wall_field if p == 0 else 0.0
+    leading = center + (v_wall * wall_field * np.sin(theta)
+                        - v0 * entry_field * np.sin(phi)) / w
+    onset = np.zeros_like(phi)
+    if p == CHILD:                 # cube-root start of the field
+        onset = (wall_field * v0 / w * (v0 / (w * width))**(1 / 3)
+                 * gamma(4 / 3) * np.cos(phi + 2 * np.pi / 3))
+    return leading, onset
+
+
 def bunching(phase):
     return abs(np.mean(np.exp(1j * phase)))
@@ -104,17 +119,25 @@
 high = {}
 for p in (0.0, CHILD, 1.0):
-    errors = []
+    errors, leading_errors = [], []
     for factor in (4, 16):
         w = factor * omega
         K, theta, phi = fly(power_field(p, width, w), width, w)
-        wall_field = (p + 1) * V_rf / width
-        entry_field = wall_field if p == 0 else 0.0
-        predicted = mean_energy + (impact_speed * wall_field * np.sin(theta)
-                                   - bohm * entry_field * np.sin(phi)) / w
-        errors.append(np.max(abs(K - predicted)) / formula(p, width, w))
+        leading, onset = phase_law(p, w, theta, phi)
+        scale = formula(p, width, w)
+        leading_errors.append(np.max(abs(K - leading)) / scale)
+        errors.append(np.max(abs(K - leading - onset)) / scale)
         high[p, factor] = (K, theta)
     assert errors[1] < 0.02 and errors[1] < 0.5 * errors[0]
     if p == CHILD:
-        child_errors = errors
+        child_errors, child_leading = errors, leading_errors
+
+# Fast entry makes the onset energy large, so that it can be tested alone.
+w = 16 * omega
+K, theta, phi = fly(power_field(CHILD, width, w), width, w,
+                    entry_speed=cold_speed)
+leading, onset = phase_law(CHILD, w, theta, phi, v0=cold_speed)
+fast_without = np.max(abs(K - leading))
+fast_with = np.max(abs(K - leading - onset))
+assert fast_with < 0.2 * fast_without
 
 # Inverse law, exact similarity in omega*s, and low-frequency saturation.
@@ -233,6 +256,9 @@
 print(f"Low-frequency limit 2*V_rf: {2*V_rf:.1f} eV")
 print(f"Fitted frequency exponent, 4x to 16x drive: {exponent:.4f}")
-print(f"Child phase-law error / separation at 4x: {child_errors[0]:.4f}")
-print(f"Child phase-law error / separation at 16x: {child_errors[1]:.4f}")
+print("Child energy-law error / separation, at 4x and 16x drive:")
+print(f"  without onset term: {child_leading[0]:.4f}, {child_leading[1]:.4f}")
+print(f"  with onset term: {child_errors[0]:.4f}, {child_errors[1]:.4f}")
+print(f"Fast entry at 16x, error without / with onset term: "
+      f"{fast_without:.3f} / {fast_with:.3f} eV")
 print(f"Arcsine cumulative error, linear field, 16x: {arcsine_error:.4f}")
 print(f"Bunching at 16x, uniform field: {b_uniform:.4f}")
```

After the repair:

```
Ion mass: 39.95 u
Mean / rf sheath voltage: 200 / 150 V
Sheath width: 3.00 mm
Drive frequency: 13.56 MHz
Angular frequency: 8.5200e+07 rad/s
Electron temperature: 3.0 eV
Entry (Bohm) speed: 2691.7 m/s
Entry energy: 1.50 eV
Mean impact speed v_s: 31197.9 m/s
Mean band energy from voltages: 201.50 eV
Transit time from rest: 289.6 ns
omega * transit time: 24.67 (no unit)
Oscillating wall field: 66.67 kV/m
Separation, formula with entry speed: 48.82 eV
Separation, formula from rest: 48.64 eV
Separation, trajectories: 48.24 eV
Formula error in example: 1.21 %
Lower / upper band edge: 177.68 / 225.92 eV
Mean ion energy, trajectories: 204.32 eV
Ions above band middle: 0.574
Arrival bunching in example: 0.202
Frequency (MHz): trajectory separation / formula (eV)
  2.00: 249.63 / 331.02
  13.56: 48.24 / 48.82
  27.12: 24.25 / 24.41
  60.00: 10.92 / 11.03
Separation at 0.1356 MHz: 299.52 eV
Low-frequency limit 2*V_rf: 300.0 eV
Fitted frequency exponent, 4x to 16x drive: -1.0038
Child energy-law error / separation, at 4x and 16x drive:
  without onset term: 0.0123, 0.0074
  with onset term: 0.0172, 0.0043
Fast entry at 16x, error without / with onset term: 0.254 / 0.018 eV
Arcsine cumulative error, linear field, 16x: 0.0028
Bunching at 16x, uniform field: 0.3223
Bessel prediction, uniform field: 0.3229
Bunching at 16x, Child / linear: 0.0802 / 0.0045
Upper weight range, uniform field, slow entry: 0.306 to 0.694
Scaled separation range in that sweep: 2.20 %
Doubled voltages, fixed current, separation ratio: 1.6801
Predicted ratio 2**(3/4): 1.6818
Moving-edge sheath, separation: 129.78 eV
Moving-edge high-frequency formula: 130.19 eV
Moving-edge fundamental voltage: 266.67 V
Moving-edge kappa: 2.000
Child ion current density: 0.2718 mA/cm2
Implied sheath-edge density: 6.302e+09 cm^-3
Debye length at sheath edge: 0.162 mm
omega / ion plasma frequency: 5.13
Gas pressure, temperature: 5.0 mTorr, 300 K
Rough collision cross-section: 5.0e-15 cm2
Ion mean free path: 12.43 mm
Ions crossing without collision: 0.786
finished without a failed check
```
